# Far-Field Radiative Conductivity of a 2 nm Pore and Its Limits: a numerical check

```python
"""
Result under test: the far-field blackbody conductivity of a gap of width d,
    k_far = 4 sigma T^3 d,
and the size of the effects it neglects for a 2 nm pore at 300 K.
Symbols: sigma Stefan-Boltzmann constant, T mean temperature (K), d gap (m),
h heat flux per area and kelvin (W/m^2 K), k = h d conductivity (W/m K),
eps relative permittivity of the walls, r reflection amplitude.
Near-field model: two thick flat walls with a local dielectric function.
Wall and film parameters are rough values typical of silicate low-k films.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import spence

kB, hbar, c, sigma = const.k, const.hbar, const.c, const.sigma
T = 300.0
d = 2e-9
film_conductivity = 0.3      # W/(m K), rough
delta_T = 10.0               # K, deliberately large drop across the pore


# ---------- far-field baseline ----------
def planck_flux(temp):
    """Hemispherical black emission by direct frequency integration."""
    scale = 1e14

    def integrand(x):
        w = x * scale
        return hbar * w**3 / (4 * np.pi**2 * c**2) / np.expm1(hbar * w / (kB * temp))
    return scale * quad(integrand, 1e-6, 20, epsabs=0, epsrel=1e-11, limit=200)[0]


h_far = 4 * sigma * T**3
k_far = h_far * d
small = 0.1
h_planck = (planck_flux(T + small / 2) - planck_flux(T - small / 2)) / small
assert abs(h_planck / h_far - 1) < 1e-6
h_finite = (planck_flux(T + delta_T / 2) - planck_flux(T - delta_T / 2)) / delta_T
linear_error = (delta_T / (2 * T))**2
assert abs((h_finite / h_far - 1) / linear_error - 1) < 1e-3


# ---------- black spherical pore, linear wall temperature ----------
def sphere_length(n=100):
    """Midplane mean of integral z_wall cos(theta) dOmega / pi, radius 1."""
    x, wx = np.polynomial.legendre.leggauss(n)
    rho = ((x + 1) / 2)[:, None, None]
    w_rho = (wx / 2)[:, None, None]
    mu = x[None, :, None]
    w_mu = wx[None, :, None]
    phi = ((np.arange(n) + 0.5) * 2 * np.pi / n)[None, None, :]
    along = rho * np.sqrt(1 - mu**2) * np.cos(phi)
    path = -along + np.sqrt(1 - rho**2 + along**2)
    return np.sum(2 * rho * w_rho * w_mu * path * mu**2) * (2 * np.pi / n) / np.pi


sphere_numeric = sphere_length()
assert abs(sphere_numeric - 1) < 2e-3
k_sphere = h_far * sphere_numeric * d / 2


# ---------- fluctuational electrodynamics ----------
eps_inf = 2.1
oscillators = [(455.0, 0.9, 40.0), (1070.0, 0.7, 70.0)]  # cm^-1, strength, cm^-1


def eps_glass(w):
    wn = w / (2 * np.pi * c * 100)
    eps = eps_inf + 0j * wn
    for center, strength, damping in oscillators:
        eps = eps + strength * center**2 / (center**2 - wn**2 - 1j * damping * wn)
    return eps


def eps_nearly_black(w):
    return 1 + 1e-3j + 0 * w


def frequency_grid(n):
    """Frequencies and weights including the thermal factor dTheta/dT."""
    x, wx = np.polynomial.legendre.leggauss(n)
    low, high = 1e-3, 25.0
    y = low + (high - low) * (x + 1) / 2
    weight = wx * (high - low) / 2 * kB * T / hbar
    thermal = kB * y**2 * np.exp(-y) / np.expm1(-y)**2
    return y * kB * T / hbar, weight * thermal


def reflections(eps, kz_gap, k0, k_par_squared):
    kz_wall = np.sqrt(eps * k0**2 - k_par_squared + 0j)
    r_s = (kz_gap - kz_wall) / (kz_gap + kz_wall)
    r_p = (eps * kz_gap - kz_wall) / (eps * kz_gap + kz_wall)
    return r_s, r_p


def gap_conductance(gap, eps_function, n_w=600, n_k=400):
    """Return propagating, evanescent s and evanescent p parts of h."""
    w, weight = frequency_grid(n_w)
    k0 = (w / c)[:, None]
    eps = eps_function(w)[:, None]
    x, wx = np.polynomial.legendre.leggauss(n_k)
    u = ((x + 1) / 2)[None, :]
    prop = 0.0
    for r in reflections(eps, k0 * u + 0j, k0, k0**2 * (1 - u**2)):
        trans = (1 - abs(r)**2)**2 / abs(1 - r**2 * np.exp(2j * k0 * u * gap))**2
        prop += weight @ np.sum(trans * k0**2 * u * wx / 2, axis=1)
    log_low, log_high = np.log(1e-7), np.log(30.0)
    s = np.exp(log_low + (log_high - log_low) * (x + 1) / 2)[None, :]
    kappa = s / gap
    measure = kappa**2 * wx * (log_high - log_low) / 2
    evanescent = []
    for r in reflections(eps, 1j * kappa, k0, k0**2 + kappa**2):
        decay = np.exp(-2 * s)
        trans = 4 * r.imag**2 * decay / abs(1 - r**2 * decay)**2
        evanescent.append(weight @ np.sum(trans * measure, axis=1))
    return np.array([prop, *evanescent]) / (4 * np.pi**2)


black_ratio = gap_conductance(1e-6, eps_nearly_black).sum() / h_far
assert abs(black_ratio - 1) < 0.01

parts = gap_conductance(d, eps_glass)
h_near = parts.sum()
h_fine = gap_conductance(d, eps_glass, 1200, 800).sum()
mesh_shift = abs(h_fine / h_near - 1)
assert mesh_shift < 1e-3
k_near = h_near * d
p_share = parts[2] / h_near
assert p_share > 0.99

w, weight = frequency_grid(600)
eps = eps_glass(w)
r = (eps - 1) / (eps + 1)
dilog = spence(1 - r**2)
h_static = weight @ (r.imag * dilog.imag / (2 * r.real)) / (4 * np.pi**2 * d**2)
assert abs(h_static / h_near - 1) < 0.01

h_double = gap_conductance(2 * d, eps_glass).sum()
assert abs(h_near / h_double - 4) < 0.04
gaps = [2e-9, 1e-8, 1e-7, 1e-6, 1e-5, 1e-4]
ratios = [gap_conductance(g, eps_glass).sum() / h_far for g in gaps]
assert ratios[0] > 100 and ratios[-1] < 1

# ---------- nitrogen in an open pore, free flight between walls ----------
pressure = const.atm
mass = 28.0134 * const.atomic_mass
molecule_diameter = 0.37e-9   # rough collision diameter
# Speeds below are in units of sqrt(kB T / m).
one_way = quad(lambda v: v * np.exp(-v**2 / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
arrival_numeric = pressure / (kB * T) * np.sqrt(kB * T / mass) * one_way
arrival = pressure / np.sqrt(2 * np.pi * mass * kB * T)
assert abs(arrival_numeric / arrival - 1) < 1e-8
energy = (quad(lambda v: v**5 / 2 * np.exp(-v**2 / 2), 0, 14)[0]
          / quad(lambda v: v**3 * np.exp(-v**2 / 2), 0, 14)[0])
assert abs(energy - 2) < 1e-8
h_gas = 3 * kB * arrival
k_gas = h_gas * d
rng = np.random.default_rng(1)
v1, v2 = rng.normal(size=(2, 400000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 5e-3
free_path = kB * T / (np.sqrt(2) * np.pi * molecule_diameter**2 * pressure)
assert free_path > 10 * d
assert max(k_near, k_gas) < 0.1 * film_conductivity

# ---------- printed numbers ----------
thermal_length = hbar * c / (kB * T)
print(f"temperature T = {T:.0f} K")
print(f"pore size d = {d*1e9:.1f} nm")
print(f"Stefan-Boltzmann constant = {sigma:.4e} W/(m^2 K^4)")
print(f"far-field h = 4 sigma T^3 = {h_far:.3f} W/(m^2 K)")
print(f"h from Planck integral = {h_planck:.3f} W/(m^2 K)")
print(f"far-field k = {k_far:.3e} W/(m K)")
print(f"far-field k at 400 K = {4*sigma*400.0**3*d:.3e} W/(m K)")
print(f"temperature drop for linearity check = {delta_T:.0f} K")
print(f"relative linearization error = {linear_error:.2e}")
print(f"spherical pore k (far-field) = {k_sphere:.3e} W/(m K)")
print(f"thermal length hbar c/(kB T) = {thermal_length*1e6:.2f} um")
print(f"d / thermal length = {d/thermal_length:.2e}")
print(f"wall model eps_inf = {eps_inf:.1f}")
for center, strength, damping in oscillators:
    print(f"oscillator: {center:.0f} cm^-1, strength {strength:.1f}, "
          f"damping {damping:.0f} cm^-1")
print(f"nearly black walls, 1 um gap: h/h_far = {black_ratio:.4f}")
print(f"near-field model h at d = {h_near:.3e} W/(m^2 K)")
print(f"dilogarithm formula h at d = {h_static:.3e} W/(m^2 K)")
print(f"relative shift on doubling mesh = {mesh_shift:.1e}")
print(f"propagating part of h = {parts[0]:.2f} W/(m^2 K)")
print(f"evanescent s part of h = {parts[1]:.2f} W/(m^2 K)")
print(f"evanescent p share of h = {p_share:.6f}")
print(f"near-field model k at d = {k_near:.2e} W/(m K)")
print(f"near-field model k at 2d = {h_double*2*d:.2e} W/(m K)")
for gap, ratio in zip(gaps, ratios):
    print(f"gap {gap*1e9:.0f} nm: model h / (4 sigma T^3) = {ratio:.3g}")
print(f"nitrogen pressure = {pressure:.0f} Pa")
print(f"rough collision diameter = {molecule_diameter*1e9:.2f} nm")
print(f"nitrogen mean free path = {free_path*1e9:.0f} nm")
print(f"nitrogen h in pore = {h_gas:.3e} W/(m^2 K)")
print(f"nitrogen k in pore = {k_gas:.2e} W/(m K)")
print(f"rough film conductivity = {film_conductivity:.1f} W/(m K)")
print(f"far-field k / film k = {k_far/film_conductivity:.1e}")
print(f"near-field k / film k = {k_near/film_conductivity:.1e}")
print(f"nitrogen k / film k = {k_gas/film_conductivity:.1e}")
print(f"size where far-field k = film k: {film_conductivity/h_far*1e3:.0f} mm")
print("tests ok")
```

It prints:

```
temperature T = 300 K
pore size d = 2.0 nm
Stefan-Boltzmann constant = 5.6704e-08 W/(m^2 K^4)
far-field h = 4 sigma T^3 = 6.124 W/(m^2 K)
h from Planck integral = 6.124 W/(m^2 K)
far-field k = 1.225e-08 W/(m K)
far-field k at 400 K = 2.903e-08 W/(m K)
temperature drop for linearity check = 10 K
relative linearization error = 2.78e-04
spherical pore k (far-field) = 6.124e-09 W/(m K)
thermal length hbar c/(kB T) = 7.63 um
d / thermal length = 2.62e-04
wall model eps_inf = 2.1
oscillator: 455 cm^-1, strength 0.9, damping 40 cm^-1
oscillator: 1070 cm^-1, strength 0.7, damping 70 cm^-1
nearly black walls, 1 um gap: h/h_far = 1.0000
near-field model h at d = 6.459e+05 W/(m^2 K)
dilogarithm formula h at d = 6.459e+05 W/(m^2 K)
relative shift on doubling mesh = 1.2e-07
propagating part of h = 5.19 W/(m^2 K)
evanescent s part of h = 6.26 W/(m^2 K)
evanescent p share of h = 0.999982
near-field model k at d = 1.29e-03 W/(m K)
near-field model k at 2d = 6.46e-04 W/(m K)
gap 2 nm: model h / (4 sigma T^3) = 1.05e+05
gap 10 nm: model h / (4 sigma T^3) = 4.22e+03
gap 100 nm: model h / (4 sigma T^3) = 45
gap 1000 nm: model h / (4 sigma T^3) = 2.14
gap 10000 nm: model h / (4 sigma T^3) = 0.76
gap 100000 nm: model h / (4 sigma T^3) = 0.721
nitrogen pressure = 101325 Pa
rough collision diameter = 0.37 nm
nitrogen mean free path = 67 nm
nitrogen h in pore = 1.206e+05 W/(m^2 K)
nitrogen k in pore = 2.41e-04 W/(m K)
rough film conductivity = 0.3 W/(m K)
far-field k / film k = 4.1e-08
near-field k / film k = 4.3e-03
nitrogen k / film k = 8.0e-04
size where far-field k = film k: 49 mm
tests ok
```
